# Gating a Silicon Potential Built on a Fixed Repulsion Before Cascades: test program

```python
# Result under test: a silicon potential E = E_rep + E_ML, with E_rep a fixed
# ZBL repulsion and E_ML fitted to (reference - E_rep), reproduces the dimer
# scattering, the energies of two defect states (vacancy near its ideal sites,
# tetrahedral interstitial) and the melting temperature of its reference.
# Reference: Stillinger-Weber silicon joined smoothly to ZBL at short range.
# Symbols: r distance, L cubic cell edge, b impact parameter, theta
# centre-of-mass angle, V pair energy, R radial functions of the three-body
# part, C its coefficients. Hartree atomic units; temperatures in kelvin.
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import csr_matrix

rng = np.random.default_rng(7)
pc = const.physical_constants
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
KB = const.k / pc['Hartree energy'][0]
MASS = 28.085 * const.atomic_mass / const.m_e
Z = 14.0
EPS, SIG = 2.1683 / EV, 2.0951 / ANG        # Stillinger-Weber units
SA, SB, SCUT, SLAM, SGAM = 7.049556277, 0.6022245584, 1.8, 21.0, 1.2
R_IN, R_REF, R_BASE, R_CUT = 2.0, 3.6, 4.0, 7.2
N_PAIR, N_RAD = 16, 6
POWER = np.array([0] + [1] * 3 + [2] * 9)


def switch(r, r1, r2):
    """One below r1, zero above r2, with two continuous derivatives."""
    t = np.clip((r - r1) / (r2 - r1), 0, 1)
    return (1 - t**3 * (10 - 15 * t + 6 * t * t),
            -30 * t**2 * (1 - t)**2 / (r2 - r1))


def zbl(r):
    a = 0.88534 / (2 * Z**0.23)
    v, dv = 0.0, 0.0
    for c, d in ((0.18175, 3.19980), (0.50986, 0.94229),
                 (0.28022, 0.40290), (0.02817, 0.20162)):
        e = c * np.exp(-d * r / a) * Z * Z / r
        v = v + e
        dv = dv - e * (1 / r + d / a)
    return v, dv


def reference_functions(r):
    x = r / SIG
    gap = np.minimum(x - SCUT, -1e-3)
    e = np.exp(1 / gap)
    core = SB * x**-4 - 1
    v = SA * EPS * core * e
    dv = SA * EPS * e * (-4 * SB * x**-5 - core / gap**2) / SIG
    g = np.exp(SGAM / gap)
    dg = -g * SGAM / gap**2 / SIG
    s, ds = switch(r, R_IN, R_REF)
    z, dz = zbl(r)
    return (s * z + (1 - s) * v, ds * (z - v) + s * dz + (1 - s) * dv,
            ((1 - s) * g)[:, None], ((1 - s) * dg - ds * g)[:, None])


def baseline_functions(r):
    s, ds = switch(r, R_IN, R_BASE)
    z, dz = zbl(r)
    zero = np.zeros((len(r), 1))
    return s * z, ds * z + s * dz, zero, zero


DER = np.zeros((N_PAIR, N_PAIR))
DER[:-1] = cheb.chebder(np.eye(N_PAIR))


def basis(r):
    """Learned radial functions: zero at and inside R_IN, zero at R_CUT."""
    w = R_CUT - R_IN
    y = np.clip((r - R_IN) / w, 0, 1)
    poly = cheb.chebvander(2 * y - 1, N_PAIR - 1)
    q = y * (1 - y)
    env = (64 * q**3)[:, None]
    denv = (192 * q**2 * (1 - 2 * y) / w)[:, None]
    return env * poly, denv * poly + env * (poly @ DER) * 2 / w


def find_edges(x, L, cutoff):
    d = x[None] - x[:, None]
    d -= L * np.rint(d / L)
    r2 = np.einsum('ijk,ijk->ij', d, d)
    r2.flat[::len(x) + 1] = np.inf
    i, j = np.nonzero(r2 < cutoff**2)
    r = np.sqrt(r2[i, j])
    return i, j, r, d[i, j] / r[:, None]


def assemble(n_atoms, edge, V, dV, R, dR, C):
    """Energy, forces and dE/dlnL from neighbour moments."""
    i, j, r, u = edge
    m, n = len(r), R.shape[1]
    if m == 0:
        return 0.0, np.zeros((n_atoms, 3)), 0.0
    S = csr_matrix((np.ones(m), np.arange(m),
                    np.searchsorted(i, np.arange(n_atoms + 1))),
                   shape=(n_atoms, m))
    T = np.concatenate([np.ones((m, 1)), u,
                        (u[:, :, None] * u[:, None, :]).reshape(m, 9)], 1)
    M = (S @ (R[:, :, None] * T[:, None, :]).reshape(m, n * 13))
    M = M.reshape(n_atoms, n, 13)
    H = 2 * np.einsum('cnm,imc->inc', C[POWER], M)
    RC = R @ C.sum(0)
    energy = 0.5 * V.sum() + 0.5 * (H * M).sum() - (RC * R).sum()
    He = H[i]
    q = np.einsum('en,enc->ec', R, He)
    qr = (np.einsum('en,enc->ec', dR, He) * T).sum(1)
    v = q[:, 1:4] + 2 * np.einsum('eab,eb->ea', q[:, 4:].reshape(m, 3, 3), u)
    radial = qr - 2 * (RC * dR).sum(1) + 0.5 * dV
    G = radial[:, None] * u + (v - (v * u).sum(1)[:, None] * u) / r[:, None]
    back = np.stack([np.bincount(j, G[:, k], n_atoms) for k in range(3)], 1)
    return energy, S @ G - back, (radial * r).sum()


def evaluate(pot, x, L=1e6):
    cutoff, functions, C = pot
    edge = find_edges(x, L, cutoff)
    return assemble(len(x), edge, *functions(edge[2]), C)


C_REF = 0.5 * SLAM * EPS * np.array([1 / 9, 2 / 3, 1.0]).reshape(3, 1, 1)
REF = (SCUT * SIG, reference_functions, C_REF)
BASE = (R_BASE, baseline_functions, np.zeros((3, 1, 1)))
TRIPLES = [(p, n, m) for p in range(3) for n in range(N_RAD)
           for m in range(n, N_RAD)]


def make_model(coef):
    pair = coef[:N_PAIR]
    C = np.zeros((3, N_RAD, N_RAD))
    for c, (p, n, m) in zip(coef[N_PAIR:], TRIPLES):
        C[p, n, m] = C[p, m, n] = c

    def functions(r):
        B, dB = basis(r)
        v, dv = baseline_functions(r)[:2]
        return v + B @ pair, dv + dB @ pair, B[:, :N_RAD], dB[:, :N_RAD]
    return (R_CUT, functions, C)


def crystal(a):
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    cell = np.concatenate([fcc, fcc + 0.25])
    shifts = np.array([[i, j, k] for i in (0, 1) for j in (0, 1)
                       for k in (0, 1)])
    return a * (shifts[:, None] + cell[None]).reshape(64, 3)


def lattice_constant(pot):
    res = minimize_scalar(lambda a: evaluate(pot, crystal(a), 2 * a)[0] / 64,
                          bounds=(9.8, 10.7), method='bounded',
                          options={'xatol': 1e-7})
    return res.x, res.fun


a_ref, e_ref = lattice_constant(REF)

# Reference energy against an explicit sum over pairs and triplets.
cluster = crystal(a_ref)[:10] + 0.05 * rng.normal(size=(10, 3))
explicit = 0.0
for i in range(10):
    near = []
    for j in range(10):
        d = (cluster[j] - cluster[i]) / SIG
        x = np.linalg.norm(d)
        if j != i and x < SCUT:
            near.append((x, d / x))
            explicit += 0.5 * EPS * SA * (SB / x**4 - 1) * np.exp(1 / (x - SCUT))
    for k in range(len(near)):
        for m in range(k):
            (x1, u1), (x2, u2) = near[k], near[m]
            explicit += (EPS * SLAM * (u1 @ u2 + 1 / 3)**2
                         * np.exp(SGAM / (x1 - SCUT) + SGAM / (x2 - SCUT)))
assert abs(explicit - evaluate(REF, cluster)[0]) < 1e-10

DT, FRICTION = 80.0, 0.02
T_RUN = 1700.0


def run_md(pot, x, v, L, T, steps, every, barostat=False):
    """Langevin dynamics; snapshots hold positions, cell, energy, pressure."""
    c1 = np.exp(-FRICTION)
    c2 = np.sqrt((1 - c1 * c1) * KB * T / MASS)
    F = evaluate(pot, x, L)[1]
    shots = []
    for step in range(1, steps + 1):
        v = v + 0.5 * DT * F / MASS
        x = x + 0.5 * DT * v
        v = c1 * v + c2 * rng.normal(size=v.shape)
        x = x + 0.5 * DT * v
        E, F, W = evaluate(pot, x, L)
        v = v + 0.5 * DT * F / MASS
        P = (MASS * (v * v).sum() - W) / (3 * L**3)
        if step % every == 0:
            shots.append((x.copy(), L, E, P))
        if barostat:
            scale = 1 + np.clip(0.02 * P / 0.009, -0.002, 0.002)
            x, L = x * scale, L * scale
    return x, v, L, shots


def settle(x, L, shots):
    mean_L = np.mean([s[1] for s in shots[len(shots) // 2:]])
    return x * mean_L / L, mean_L


v0 = np.sqrt(KB * T_RUN / MASS) * rng.normal(size=(64, 3))
xs, vs, Ls, sol_eq = run_md(REF, crystal(a_ref), v0, 2 * a_ref, T_RUN,
                            500, 50, True)
xs, Ls = settle(xs, Ls, sol_eq)
xs, vs, Ls, sol = run_md(REF, xs, vs, Ls, T_RUN, 600, 10)
xl, vl, Ll, hot = run_md(REF, xs, vs, Ls, 5000.0, 700, 70)
xl, vl, Ll, liq_eq = run_md(REF, xl, vl, Ll, T_RUN, 1300, 50, True)
xl, Ll = settle(xl, Ll, liq_eq)
xl, vl, Ll, liq = run_md(REF, xl, vl, Ll, T_RUN, 1200, 10)


def close_encounter(distance):
    x = crystal(a_ref) + 0.1 * rng.normal(size=(64, 3))
    n = np.ones(3) / np.sqrt(3) + 0.25 * rng.normal(size=3)
    x[0] = x[4] - distance * n / np.linalg.norm(n)
    return x, 2 * a_ref


def feature_rows(x, L):
    edge = find_edges(x, L, R_CUT)
    B, dB = basis(edge[2])
    zero = np.zeros(len(edge[2]))
    cols = []
    for k in range(N_PAIR):
        cols.append(assemble(len(x), edge, B[:, k], dB[:, k], zero[:, None],
                             zero[:, None], np.zeros((3, 1, 1))))
    for p, n, m in TRIPLES:
        pick = [n] if n == m else [n, m]
        C = np.zeros((3, len(pick), len(pick)))
        C[p] = 1.0 if n == m else np.array([[0, 1], [1, 0]])
        cols.append(assemble(len(x), edge, zero, zero, B[:, pick],
                             dB[:, pick], C))
    return np.array([np.append(f.ravel(), e) for e, f, _ in cols]).T


thermal = [s[:2] for s in sol_eq + hot + liq_eq[4:]]
for scale in np.linspace(0.96, 1.04, 8):
    thermal.append((crystal(a_ref * scale) + 0.08 * rng.normal(size=(64, 3)),
                    2 * a_ref * scale))
close = [close_encounter(d) for d in np.linspace(2.1, 4.0, 14)]
rows, targets = [], []
for number, (x, L) in enumerate(thermal + close):
    weight = 1.0 if number < len(thermal) else 0.3
    e1, f1, _ = evaluate(REF, x, L)
    e0, f0, _ = evaluate(BASE, x, L)
    rows.append(weight * feature_rows(x, L))
    targets.append(weight * np.append((f1 - f0).ravel(), e1 - e0))
n_thermal_rows = sum(len(t) for t in targets[:len(thermal)])
r_dimer = np.linspace(2.02, 7.15, 100)
B, dB = basis(r_dimer)
v1, dv1 = reference_functions(r_dimer)[:2]
v0_, dv0_ = baseline_functions(r_dimer)[:2]
pad = np.zeros((100, len(TRIPLES)))
rows += [0.3 * np.hstack([B, pad]), 0.3 * np.hstack([dB, pad])]
targets += [0.3 * (v1 - v0_), 0.3 * (dv1 - dv0_)]
A, y = np.vstack(rows), np.concatenate(targets)


def ridge_fit(A, y):
    norm = np.linalg.norm(A, axis=0) + 1e-12
    full = np.vstack([A / norm, 1e-6 * np.eye(A.shape[1])])
    rhs = np.append(y, np.zeros(A.shape[1]))
    return np.linalg.lstsq(full, rhs, rcond=None)[0] / norm


ML = make_model(ridge_fit(A, y))
CONTROL = make_model(ridge_fit(A[:n_thermal_rows], y[:n_thermal_rows]))

# Forces and virial of the trained model against finite differences.
x, L = close_encounter(2.7)
E, F, W = evaluate(ML, x, L)
h = 1e-4
for atom, axis in ((0, 0), (4, 2), (9, 1)):
    step = np.zeros_like(x)
    step[atom, axis] = h
    slope = (evaluate(ML, x + step, L)[0] - evaluate(ML, x - step, L)[0]) / (2 * h)
    assert abs(slope + F[atom, axis]) < 1e-6
slope = (evaluate(ML, x * (1 + h), L * (1 + h))[0]
         - evaluate(ML, x * (1 - h), L * (1 - h))[0]) / (2 * h)
assert abs(slope - W) < 1e-4


def force_error(configs):
    f1 = np.array([evaluate(REF, x, L)[1] for x, L in configs])
    f2 = np.array([evaluate(ML, x, L)[1] for x, L in configs])
    return np.sqrt(np.mean((f1 - f2)**2)), np.sqrt(np.mean(f1**2))


err_thermal, rms_thermal = force_error([s[:2] for s in sol[::10] + liq[::10]])
err_close, rms_close = force_error([close_encounter(d)
                                    for d in np.linspace(2.2, 3.9, 8)])
assert err_thermal < 0.1 * rms_thermal and err_close < 0.05 * rms_close

r_gap = np.linspace(2.05, 4.0, 157)
v_gap = reference_functions(r_gap)[0]
gap_full = np.abs(ML[1](r_gap)[0] - v_gap).max()
gap_control = np.abs(CONTROL[1](r_gap)[0] - v_gap).max()
assert gap_control > 5 * gap_full

# Dimer scattering.
node, weight_gl = np.polynomial.legendre.leggauss(500)
phi = np.pi / 4 * (1 + node)
w_phi = np.pi / 4 * weight_gl


def scatter(pot, E, b, delta=None):
    """Angle, closest approach and the integral 2 int delta dr/sqrt(f)."""
    def f(r):
        return 1 - pot[1](r)[0] / E - b * b / r**2
    grid = np.linspace(8.0, 0.05, 1600)
    k = np.argmax(f(grid) < 0)
    rm = brentq(lambda s: f(np.array([s]))[0], grid[k], grid[k - 1], xtol=1e-13)
    r = rm / np.sin(phi)
    root = np.sqrt(f(r))
    theta = np.pi - 2 * b / rm * np.sum(w_phi * np.cos(phi) / root)
    J = 0.0
    if delta is not None:
        J = 2 * np.sum(w_phi * delta(r) * rm * np.cos(phi)
                       / np.sin(phi)**2 / root)
    return theta, rm, J


b_list = np.array([0.5, 1.0, 1.5, 2.0, 2.5, 3.0])
angles = {}
for E_lab in (4.0, 40.0):
    angles[E_lab] = np.array([[scatter(p, E_lab / 2, b)[0] for b in b_list]
                              for p in (REF, ML)])
    assert np.abs(angles[E_lab][1] - angles[E_lab][0]).max() < 0.03
transfer = 4.0 * np.sin(angles[4.0] / 2)**2


def delta_v(r):
    return ML[1](r)[0] - REF[1](r)[0]


hb = 0.01
predicted = np.array([-(scatter(REF, 2.0, b + hb, delta_v)[2]
                        - scatter(REF, 2.0, b - hb, delta_v)[2])
                      / (2 * hb) / (2 * 2.0) for b in b_list])
actual = angles[4.0][1] - angles[4.0][0]
assert np.abs(predicted - actual).max() < 0.1 * np.abs(actual).max() + 1e-6


def relative_motion(t, s):
    force = evaluate(ML, np.array([[0.0, 0.0, 0.0], s[:3]]))[1][1]
    return np.concatenate([s[3:], force])


b_path, speed = 1.5, np.sqrt(2 * 2.0)
start = [b_path, 0, -np.sqrt(64 - b_path**2), 0, 0, speed]
path = solve_ivp(relative_motion, (0, 25 / speed), start, method='DOP853',
                 rtol=1e-8, atol=1e-9, max_step=0.5)
v_end = path.y[3:, -1]
theta_path = np.arccos(v_end[2] / np.linalg.norm(v_end))
assert np.linalg.norm(path.y[:3, -1]) > R_CUT
assert abs(theta_path - angles[4.0][1][2]) < 1e-4

# Defects, each potential at its own lattice constant. Both searches start near
# the ideal sites. The reference also has a lower vacancy, with its neighbours
# drawn inward, and a lower interstitial, split along [110]; neither is compared.
a_ml, e_ml = lattice_constant(ML)


def relax(pot, x, L):
    def value(z):
        e, f, _ = evaluate(pot, z.reshape(-1, 3), L)
        return e, -f.ravel()
    res = minimize(value, x.ravel(), jac=True, method='L-BFGS-B',
                   options={'maxiter': 500, 'gtol': 1e-5, 'ftol': 1e-13})
    assert np.abs(value(res.x)[1]).max() < 5e-4
    return res.x.reshape(-1, 3), res.fun


site = 0.5 * a_ref * np.ones(3)
starts = {'vacancy': crystal(a_ref)[1:],
          'interstitial': np.vstack([crystal(a_ref), site])}
defects = {}
for name, x in starts.items():
    x1, E1 = relax(REF, x + 0.05 * rng.normal(size=x.shape), 2 * a_ref)
    x2, E2 = relax(ML, x1 * a_ml / a_ref, 2 * a_ml)
    defects[name] = (E1 - len(x) * e_ref, E2 - len(x) * e_ml)
    assert abs(defects[name][0] - defects[name][1]) * EV < 0.2
    if name == 'interstitial':
        moved = np.linalg.norm(x1[-1] - site - (x1[:-1] - x[:-1]).mean(0))
assert abs(a_ml / a_ref - 1) < 0.005

# Melting-shift formula on a two-phase model solved by quadrature.
q = np.linspace(-12, 12, 6001)
toy = (5 * q**2, 1 + 0.025 * q**4)
bump = q**2


def toy_melting(strength):
    def difference(T):
        F = [-T * np.log(np.sum(np.exp(-(u + strength * bump) / T)))
             for u in toy]
        return F[1] - F[0]
    return brentq(difference, 0.3, 1.0, xtol=1e-13)


T0 = toy_melting(0.0)
prob = [np.exp(-u / T0) / np.sum(np.exp(-u / T0)) for u in toy]
toy_formula = (np.sum((prob[1] - prob[0]) * bump)
               / (np.sum(prob[1] * toy[1]) - np.sum(prob[0] * toy[0])))
toy_direct = (toy_melting(1e-3) - toy_melting(-1e-3)) / (2e-3 * T0)
assert abs(toy_formula / toy_direct - 1) < 1e-3

# Melting of the trained model relative to its reference.
xs2, vs2, _, _ = run_md(ML, xs, vs, Ls, T_RUN, 100, 50)
sol_ml = run_md(ML, xs2, vs2, Ls, T_RUN, 500, 10)[3]
xl2, vl2, _, _ = run_md(ML, xl, vl, Ll, T_RUN, 200, 50)
liq_ml = run_md(ML, xl2, vl2, Ll, T_RUN, 900, 10)[3]


def energy_gap(shots):
    return np.array([evaluate(ML, s[0], s[1])[0] - evaluate(REF, s[0], s[1])[0]
                     for s in shots]) / 64


def block_error(a):
    return np.std([c.mean() for c in np.array_split(a, 5)], ddof=1) / np.sqrt(5)


def square_displacement(shots):
    d = shots[-1][0] - shots[0][0]
    return np.mean(np.sum((d - d.mean(0))**2, 1))


u_sol = np.array([s[2] for s in sol]) / 64
u_liq = np.array([s[2] for s in liq]) / 64
latent = u_liq.mean() - u_sol.mean()
latent_err = np.hypot(block_error(u_liq), block_error(u_sol))
msd_sol, msd_liq = square_displacement(sol), square_displacement(liq)
assert latent > 0.005 and msd_liq > 4 * msd_sol
gaps = [energy_gap(s) for s in (sol, liq, sol_ml, liq_ml)]
means = [g.mean() for g in gaps]
shift_ref = (means[1] - means[0]) / latent
shift_ml = (means[3] - means[2]) / latent
shift = 0.5 * (shift_ref + shift_ml)
shift_err = 0.5 * np.sqrt(sum(block_error(g)**2 for g in gaps)) / latent
assert abs(shift) < 0.05 and abs(shift_ref - shift_ml) < 0.05

print(f"training structures: thermal {len(thermal)}, close {len(close)}, dimer {len(r_dimer)}")
print(f"coefficients {A.shape[1]}, fit rows {A.shape[0]}")
print(f"switch radii: inner {R_IN}, reference {R_REF}, baseline {R_BASE} bohr")
print(f"learned cutoff {R_CUT} bohr; ZBL at 2 bohr {zbl(2.0)[0]:.4f} hartree")
print(f"unseen thermal force error {err_thermal:.2e} of rms {rms_thermal:.2e} hartree/bohr")
print(f"unseen close force error {err_close:.2e} of rms {rms_close:.2e} hartree/bohr")
print(f"largest dimer error 2.05-4 bohr, full fit {gap_full:.2e} hartree")
print(f"same, fit to thermal data only {gap_control:.2e} hartree")
for E_lab in (4.0, 40.0):
    print(f"E_lab {E_lab:.0f} hartree = {E_lab * EV:.1f} eV; head-on approach "
          f"{scatter(ML, E_lab / 2, 0.0)[1]:.4f} bohr")
    for k, b in enumerate(b_list):
        print(f"  b {b:.1f} bohr: theta ref {angles[E_lab][0][k]:.5f}, "
              f"model {angles[E_lab][1][k]:.5f} rad")
print(f"largest transfer error over the six b at 4 hartree {np.abs(transfer[1] - transfer[0]).max():.2e} hartree")
k = np.argmax(np.abs(actual))
print(f"largest angle error over the six b: b {b_list[k]:.1f} bohr, actual {actual[k]:.3e}, first order {predicted[k]:.3e} rad")
print(f"trajectory angle, b 1.5 bohr, 4 hartree: {theta_path:.5f} rad")
print(f"lattice constant ref {a_ref:.4f}, model {a_ml:.4f} bohr")
print(f"crystal energy ref {e_ref:.6f}, model {e_ml:.6f} hartree/atom")
for name, (d1, d2) in defects.items():
    print(f"{name} ref {d1:.5f}, model {d2:.5f} hartree")
    print(f"  = ref {d1 * EV:.3f}, model {d2 * EV:.3f} eV")
print(f"interstitial moved from tetrahedral site {moved:.3f} bohr")
print(f"toy melting slope: formula {toy_formula:.5f}, direct {toy_direct:.5f} (model units)")
print(f"sampling temperature {T_RUN:.0f} K, time step {DT:.0f} a.u.")
print(f"cell edge: crystal {Ls:.3f}, liquid {Ll:.3f} bohr")
print(f"mean pressure: crystal {np.mean([s[3] for s in sol]):.1e}, "
      f"liquid {np.mean([s[3] for s in liq]):.1e} a.u.")
print(f"square displacement: crystal {msd_sol:.2f}, liquid {msd_liq:.2f} bohr^2")
print(f"potential energy, liquid minus crystal (approximate latent heat) {latent:.5f} +- {latent_err:.5f} hartree/atom")
print(f"model-ref energy, ref runs: crystal {means[0]:.2e}, liquid {means[1]:.2e} hartree/atom")
print(f"model-ref energy, model runs: crystal {means[2]:.2e}, liquid {means[3]:.2e} hartree/atom")
print(f"relative melting shift: ref runs {shift_ref:.5f}, model runs {shift_ml:.5f}")
print(f"mean shift {shift:.5f} +- {shift_err:.5f}, = {shift * T_RUN:.1f} K at 1700 K")
print("all good")
```

Running it gives:

```
training structures: thermal 50, close 14, dimer 100
coefficients 79, fit rows 12552
switch radii: inner 2.0, reference 3.6, baseline 4.0 bohr
learned cutoff 7.2 bohr; ZBL at 2 bohr 1.5122 hartree
unseen thermal force error 2.64e-04 of rms 2.74e-02 hartree/bohr
unseen close force error 5.83e-04 of rms 9.38e-02 hartree/bohr
largest dimer error 2.05-4 bohr, full fit 2.40e-03 hartree
same, fit to thermal data only 5.87e-01 hartree
E_lab 4 hartree = 108.8 eV; head-on approach 1.8567 bohr
  b 0.5 bohr: theta ref 2.44275, model 2.44273 rad
  b 1.0 bohr: theta ref 1.79392, model 1.79384 rad
  b 1.5 bohr: theta ref 1.23883, model 1.23951 rad
  b 2.0 bohr: theta ref 0.83086, model 0.82962 rad
  b 2.5 bohr: theta ref 0.54906, model 0.54915 rad
  b 3.0 bohr: theta ref 0.30955, model 0.30821 rad
E_lab 40 hartree = 1088.5 eV; head-on approach 0.8962 bohr
  b 0.5 bohr: theta ref 1.69210, model 1.69210 rad
  b 1.0 bohr: theta ref 0.78489, model 0.78488 rad
  b 1.5 bohr: theta ref 0.34846, model 0.34846 rad
  b 2.0 bohr: theta ref 0.15720, model 0.15716 rad
  b 2.5 bohr: theta ref 0.08134, model 0.08111 rad
  b 3.0 bohr: theta ref 0.04210, model 0.04188 rad
largest transfer error over the six b at 4 hartree 1.83e-03 hartree
largest angle error over the six b: b 3.0 bohr, actual -1.340e-03, first order -1.334e-03 rad
trajectory angle, b 1.5 bohr, 4 hartree: 1.23951 rad
lattice constant ref 10.2630, model 10.2615 bohr
crystal energy ref -0.159367, model -0.159367 hartree/atom
vacancy ref 0.15937, model 0.15921 hartree
  = ref 4.337, model 4.332 eV
interstitial ref 0.19069, model 0.19077 hartree
  = ref 5.189, model 5.191 eV
interstitial moved from tetrahedral site 0.001 bohr
toy melting slope: formula 1.71863, direct 1.71864 (model units)
sampling temperature 1700 K, time step 80 a.u.
cell edge: crystal 20.634, liquid 20.237 bohr
mean pressure: crystal 1.6e-06, liquid -5.7e-05 a.u.
square displacement: crystal 0.56, liquid 14.13 bohr^2
potential energy, liquid minus crystal (approximate latent heat) 0.01264 +- 0.00038 hartree/atom
model-ref energy, ref runs: crystal -9.25e-07, liquid -8.84e-07 hartree/atom
model-ref energy, model runs: crystal -1.21e-06, liquid -8.14e-07 hartree/atom
relative melting shift: ref runs 0.00000, model runs 0.00003
mean shift 0.00002 +- 0.00006, = 0.0 K at 1700 K
all good
```
